# Built-in field of an insulating film between electrodes of unequal work function: a program that tests the result

```python
"""
Built-in field of an insulating film between two connected metals L and R.

Result under test: E_bi = (Phi_R - Phi_L) / (e d), pointing from L to R
when Phi_R > Phi_L, independent of permittivity and uniform polarization.
Also tested: the effect of a fixed charge sheet inside the film, and the
shift of the switching voltages of a ferroelectric film by -V_bi.

Symbols: Phi = effective work function, d = thickness, eps = permittivity,
P = polarization, n = electrons moved from L to R per area,
V = voltage applied to L relative to R. Fields and P are positive L to R.
SI units are used internally.
"""
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.optimize import minimize_scalar

MV_PER_CM = 1e8       # in V/m
UC_PER_CM2 = 1e-2     # in C/m^2
NM = 1e-9             # in m

# Model parameters
phi_left_eV = 4.5
phi_right_eV = 5.0
d = 10 * NM
eps_r = 30.0
eps = eps_r * epsilon_0
P_rem = 20 * UC_PER_CM2
E_coercive = 1.0 * MV_PER_CM
sheet_charge = 1.0 * UC_PER_CM2
sheet_distance = 1 * NM

# Derived formulas
delta_phi_eV = phi_right_eV - phi_left_eV
V_bi = delta_phi_eV            # volts: energy in eV divided by e
E_bi = V_bi / d


# Test 1: equilibrium charge transfer from energy minimization
def transferred_electrons(polarization, permittivity):
    """Minimize energy per area (eV/nm^2) over n (electrons per nm^2)."""
    def energy(n_nm2):
        displacement = e * n_nm2 / NM**2
        field_energy = d * (displacement - polarization)**2 / (2 * permittivity)
        return -n_nm2 * delta_phi_eV + field_energy / e * NM**2
    return minimize_scalar(energy, bracket=(-1.0, 2.0), tol=1e-10).x


def field_from_transfer(n_nm2, polarization, permittivity):
    return (e * n_nm2 / NM**2 - polarization) / permittivity


n_unpolarized = transferred_electrons(0.0, eps)
n_polarized = transferred_electrons(P_rem, eps)
E_unpolarized = field_from_transfer(n_unpolarized, 0.0, eps)
E_polarized = field_from_transfer(n_polarized, P_rem, eps)
n_low_eps = transferred_electrons(0.0, eps / 3)
E_low_eps = field_from_transfer(n_low_eps, 0.0, eps / 3)
# A numerical minimum is located only to about the root of machine precision.
for field in (E_unpolarized, E_polarized, E_low_eps):
    assert abs(field / E_bi - 1) < 1e-5
assert n_unpolarized > 0       # electrons leave the low-work-function metal


# Test 2: Poisson equation on a grid, with and without a fixed charge sheet
def grid_fields(sigma, intervals=200):
    h = d / intervals
    size = intervals - 1
    matrix = (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))
    source = np.zeros(size)
    node = round(sheet_distance / h)
    source[node - 1] += sigma * h / eps
    # Equal Fermi levels fix the potentials beside the metals.
    potential_left, potential_right = -phi_left_eV, -phi_right_eV
    source[0] += potential_left
    source[-1] += potential_right
    inner = np.linalg.solve(matrix, source)
    potential = np.concatenate(([potential_left], inner, [potential_right]))
    return -np.diff(potential) / h, node


fields_clean, _ = grid_fields(0.0)
assert np.allclose(fields_clean, E_bi, rtol=1e-8)

fields_sheet, node = grid_fields(sheet_charge)
E_before = E_bi - sheet_charge * (d - sheet_distance) / (eps * d)
E_beyond = E_bi + sheet_charge * sheet_distance / (eps * d)
assert np.allclose(fields_sheet[:node], E_before, rtol=1e-7)
assert np.allclose(fields_sheet[node:], E_beyond, rtol=1e-7)
assert abs(fields_sheet.mean() / E_bi - 1) < 1e-8


# Test 3: switching voltages of a Landau double-well film
# Energy density: -A P^2/2 + B P^4/4 + (D - P)^2/(2 eps), with D = e n.
# A and B are set by the remanent polarization and the coercive field.
A = E_coercive * 3 * np.sqrt(3) / (2 * P_rem)
stiffness = 1 / (eps * A)


def switching_voltage(voltages, start):
    """Relax p = P/P_rem and q = D/P_rem; return V where p changes sign."""
    p = q = float(start)
    for voltage in voltages:
        drive = float(voltage + delta_phi_eV) / (d * A * P_rem)
        for _ in range(2000):
            coupling = stiffness * (q - p)
            p, q = (p + 0.1 * (p - p**3 + coupling),
                    q + 0.1 * (drive - coupling))
        if p * start < 0:
            return float(voltage)
    raise AssertionError("no switching found in the sweep")


V_up_formula = E_coercive * d - V_bi
V_down_formula = -E_coercive * d - V_bi
V_up_sweep = switching_voltage(np.linspace(-2.5, 2.0, 451), -1)
V_down_sweep = switching_voltage(np.linspace(2.0, -2.5, 451), +1)
# Sweep step is 0.01 V; slow relaxation at threshold can cost one more step.
assert abs(V_up_sweep - V_up_formula) < 0.025
assert abs(V_down_sweep - V_down_formula) < 0.025
center_sweep = (V_up_sweep + V_down_sweep) / 2
assert abs(center_sweep + V_bi) < 0.025

# Worked example
print("INPUTS")
print(f"Effective work function of L: {phi_left_eV:.1f} eV")
print(f"Effective work function of R: {phi_right_eV:.1f} eV")
print(f"Film thickness: {d / NM:.0f} nm")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Remanent polarization: {P_rem / UC_PER_CM2:.0f} uC/cm^2")
print(f"Coercive field: {E_coercive / MV_PER_CM:.1f} MV/cm")
print("BUILT-IN FIELD")
print(f"Work-function difference: {delta_phi_eV:.1f} eV")
print(f"Built-in potential difference, L minus R: {V_bi:.1f} V")
print(f"Built-in field, L to R: {E_bi / MV_PER_CM:.3f} MV/cm")
print(f"Same field converted: {E_bi * NM:.3f} V/nm")
print("CHECK BY ENERGY MINIMIZATION")
print(f"Field, P = 0: {E_unpolarized / MV_PER_CM:.3f} MV/cm")
print(f"Field, P = remanent, toward R: {E_polarized / MV_PER_CM:.3f} MV/cm")
print(f"Field, P = 0, permittivity / 3: {E_low_eps / MV_PER_CM:.3f} MV/cm")
print(f"Electrons moved L to R, P = 0: {n_unpolarized:.4f} per nm^2")
print(f"Electrons moved L to R, P = remanent: {n_polarized:.4f} per nm^2")
print(f"Charge on L, P = 0: {eps * E_bi / UC_PER_CM2:.3f} uC/cm^2")
print("FIXED CHARGE SHEET IN THE FILM")
print(f"Sheet charge: {sheet_charge / UC_PER_CM2:.1f} uC/cm^2")
print(f"Distance from L: {sheet_distance / NM:.0f} nm")
print(f"Field between L and sheet: {fields_sheet[0] / MV_PER_CM:.3f} MV/cm")
print(f"Field beyond sheet: {fields_sheet[-1] / MV_PER_CM:.3f} MV/cm")
print(f"Mean field: {fields_sheet.mean() / MV_PER_CM:.3f} MV/cm")
print("IMPRINT OF THE SWITCHING LOOP")
print(f"Switching toward R, formula: {V_up_formula:.2f} V")
print(f"Switching toward R, Landau sweep: {V_up_sweep:.2f} V")
print(f"Switching toward L, formula: {V_down_formula:.2f} V")
print(f"Switching toward L, Landau sweep: {V_down_sweep:.2f} V")
print(f"Loop centre, formula: {-V_bi:.2f} V")
print(f"Loop centre, Landau sweep: {center_sweep:.2f} V")
print("all assertions hold")
```

Output:

```
INPUTS
Effective work function of L: 4.5 eV
Effective work function of R: 5.0 eV
Film thickness: 10 nm
Relative permittivity: 30
Remanent polarization: 20 uC/cm^2
Coercive field: 1.0 MV/cm
BUILT-IN FIELD
Work-function difference: 0.5 eV
Built-in potential difference, L minus R: 0.5 V
Built-in field, L to R: 0.500 MV/cm
Same field converted: 0.050 V/nm
CHECK BY ENERGY MINIMIZATION
Field, P = 0: 0.500 MV/cm
Field, P = remanent, toward R: 0.500 MV/cm
Field, P = 0, permittivity / 3: 0.500 MV/cm
Electrons moved L to R, P = 0: 0.0829 per nm^2
Electrons moved L to R, P = remanent: 1.3312 per nm^2
Charge on L, P = 0: 1.328 uC/cm^2
FIXED CHARGE SHEET IN THE FILM
Sheet charge: 1.0 uC/cm^2
Distance from L: 1 nm
Field between L and sheet: 0.161 MV/cm
Field beyond sheet: 0.538 MV/cm
Mean field: 0.500 MV/cm
IMPRINT OF THE SWITCHING LOOP
Switching toward R, formula: 0.50 V
Switching toward R, Landau sweep: 0.51 V
Switching toward L, formula: -1.50 V
Switching toward L, Landau sweep: -1.51 V
Loop centre, formula: -0.50 V
Loop centre, Landau sweep: -0.50 V
all assertions hold
```
